Why an Upright Cylindrical Fermi Surface Shows No Surface-Scattering Size Effect

Take a metal film 12 nm thick in which an electron travels 60 nm, on average, between bulk collisions. Let both surfaces be fully diffuse, so that an electron leaving a surface has forgotten its drift. If the Fermi surface is a sphere, the film loses 67.7% of its bulk conductivity. If it is a cylinder with its axis normal to the film, the loss is zero, although the mean free path is still five times the thickness.

The comparison of l with d is misleading here. What matters is how far an electron travels towards a surface between collisions, and on the upright cylinder that distance is zero.

**Velocity and wave vector**

Let the film fill 0 < z < d between flat, parallel, impenetrable surfaces, with the electric field F along x. A Bloch electron moves with the velocity

v = (1/ħ) ∇_k E(k).

A gradient is perpendicular to surfaces of constant E, so v is normal to the Fermi surface. The normal of a cylinder is perpendicular to its axis. With the axis along z, every electron at the Fermi energy has v_z = 0, whatever the shape of the cross-section.

These electrons may have a large k_z, but k_z is not motion along z. If E does not depend on k_z, a packet built from different k_z and confined to one atomic layer does not spread to the next.

At finite temperature the carriers occupy a shell a few kT wide around the Fermi energy. I therefore assume that E is independent of k_z throughout this shell.

**What the Boltzmann equation says**

Write the distribution as f = f0 + g, where f0 is the equilibrium function and g is linear in F. The electron charge is −e, so ħ dk_x/dt = −eF. The field term in the steady Boltzmann equation is −(eF/ħ) ∂f0/∂k_x, and ∂f0/∂k_x = ħ v_x ∂f0/∂E. Moving this term to the right gives

v_z ∂g/∂z + C[g] = eF v_x ∂f0/∂E.

Here C is the bulk collision operator. It changes k at a fixed position, and I assume that the surfaces do not alter it.

For v_z = 0 the first term disappears:

C[g] = eF v_x ∂f0/∂E at each z.

This is the equation of the infinite metal. Its solution is the bulk solution, up to a term that at each depth depends only on energy. Such a term can change the local density, but it carries no current. The current density is thus the bulk one at every depth.

A surface condition cannot change this. It relates departing electrons to arriving ones, and here there are neither. The result holds for every thickness within this classical description and for specular, diffuse or mixed surfaces. It does not need a single relaxation time.

**What a moving electron loses**

To see how the effect vanishes, allow v_z ≠ 0 and use the relaxation-time form C[g] = g/τ, with constant τ. The bulk solution is

g_b = eFτ v_x ∂f0/∂E.

Consider v_z > 0. These electrons come from the surface z = 0. Diffuse emission makes their distribution there independent of direction, at a level fixed by zero net particle flow through the surface. In the cases below, reflection x → −x is a symmetry and g is odd under it, so this level is zero: g(0) = 0. With λ_z = |v_z|τ, the solution is

g(z) = g_b [1 − exp(−z/λ_z)].

For v_z < 0 the distance z is replaced by d − z. Both signs give the same average over the film. The fraction of the bulk contribution that is lost is

L = (1/d) ∫₀^d exp(−s/λ_z) ds = (λ_z/d)[1 − exp(−d/λ_z)].

In terms of x = λ_z/d,

L(x) = x[1 − exp(−1/x)].

For small x the exponential is negligible and L ≈ x. This has a direct meaning. An electron crosses the film in a time d/|v_z|, so it hits a surface |v_z|τ/d = x times per bulk collision time. In a thick film the loss is the number of surface hits per bulk collision. For large x, expanding the exponential gives L ≈ 1 − 1/(2x), and nearly all the contribution is lost.

The current is −2e ∫ v_x g d³k/(2π)³, and g_b contains another factor v_x. Each state therefore counts with weight v_x²:

1 − σ_film/σ_bulk = ⟨v_x² L(|v_z|τ/d)⟩ / ⟨v_x²⟩,

where the average uses the thermal weight −∂f0/∂E. If v_z = 0 throughout the shell, every term in the numerator is zero.

**The sphere for comparison**

On a sphere put v_z = v_F μ. The mean of v_x² over the azimuth is v_F²(1 − μ²)/2, and the integral of 1 − μ² from 0 to 1 is 2/3. With l = v_F τ,

loss = (3/2) ∫₀¹ (1 − μ²) L(μl/d) dμ.

For l ≪ d, L ≈ μl/d, and the integral of μ − μ³ is 1/4. The loss is then 3l/(8d), the thick-film Fuchs–Sondheimer result. At l/d = 5 that limit does not apply, and the full integral gives 67.70%. Following randomly chosen electrons back to their last bulk collision or surface hit gives 67.7%, with a sampling scatter below 0.1 percentage point.

**Tilting the cylinder**

Turn the axis of a circular cylinder by an angle θ about x, the current direction. The velocities lie in the plane spanned by x and the direction (0, cosθ, sinθ). With φ the angle in this plane,

v_x = v_F cosφ,  v_z = v_F sinθ sinφ.

The mean of cos²φ is 1/2, and the four quadrants contribute equally, so

loss = (4/π) ∫₀^(π/2) cos²φ L[(l sinθ/d) sinφ] dφ.

When l sinθ ≪ d, L may be replaced by its argument. The integral of cos²φ sinφ is 1/3, and

loss ≈ 4 l sinθ/(3πd).

For θ = 1° in the 12 nm film this is 0.424 × 5 × 0.01745 = 0.037, or 3.7%. The geometry shows why it is so small. Each tilted layer is cut by the two surfaces into a strip of width d/sinθ = 688 nm. An electron moving in its layer sees this width, not 12 nm.

The order of limits matters. At fixed d, θ → 0 sends the loss to zero. At fixed θ ≠ 0, letting d → 0 in the classical formula sends L to 1 for every φ with sinφ ≠ 0, and the loss becomes complete. "Almost upright" therefore means l sinθ ≪ d, not merely a small angle.

A larger tilt tests the formula where the thick-film limit fails. At 20° it gives 47.4%, and random trajectories give 47.2%. A cylinder with E = (ħ²k²/2m)(1 + 0.05 cos6φ), where k and φ are polar coordinates in the plane normal to the axis and φ is measured from the current direction x, loses between 39 and 40% at the same tilt and nothing when upright. The cross-section affects the loss once v_z exists, but it cannot create v_z.

The collision law behaves similarly. Let the probability of scattering through an angle α be proportional to 1 + 0.8 cosα, with the total collision rate held fixed. A numerical solution of the Boltzmann equation for the 12 nm film then gives losses of 0, about 5.5 and about 11% at tilts of 0°, 1° and 2°. The loss at 1° differs from the 3.7% found with a single relaxation time, but the zero at 0° remains.

**Warping the cylinder**

Electrons in a real layered metal can hop between layers. The simplest description is

E = ħ²(k_x² + k_y²)/(2m) − 2t cos(k_z c),

with layer spacing c and hopping energy t. Differentiation gives

v_z = (2tc/ħ) sin(k_z c).

Let u = k_z c. At fixed energy E, the mean of v_x² over the in-plane angle is (E + 2t cos u)/m, while the density of states of a parabolic band in two dimensions does not depend on u. The replacement u → π − u leaves |v_z| unchanged but reverses cos u. The term with cos u therefore averages to zero, and

loss = (2/π) ∫₀^(π/2) L[(λ_max/d) sin u] du,  λ_max = 2tcτ/ħ.

For λ_max ≪ d this becomes (2/π)λ_max/d.

Take c = 0.6 nm, t = 20 meV and v_F = 0.75 nm/fs. Then τ = 60/0.75 = 80 fs, the largest v_z is 0.0365 nm/fs, and λ_max = 2.92 nm. The thick-film estimate is 0.637 × 2.92/12 = 0.155. The full integral gives 15.35%, and random trajectories give 15.39%.

This loss is notable because the metal is strongly anisotropic. For weak warping its bulk resistivity ratio is

A = ρ_z/ρ_x = ⟨v_x²⟩/⟨v_z²⟩ = (v_F/v_z,max)² = 423.

The ratio contains the square of v_z, whereas the thick-film loss contains its first power. Since λ_max = l/√A, the loss is approximately (2/π)(l/d)/√A. A factor of 423 in resistivity reduces the vertical path only by a factor of about 21.

At fixed l = 60 nm, the losses in percent are:

| d (nm) | warped cylinder | sphere |
|---|---:|---:|
| 6 | 28.5 | 79.1 |
| 12 | 15.3 | 67.7 |
| 24 | 7.7 | 53.0 |
| 60 | 3.1 | 31.6 |

From 12 to 24 nm the warped-cylinder loss halves, as expected when λ_max ≪ d. The sphere's loss does not, because l/d is not small.

**From the model to a film**

The numbers are rough typical values for the layered metal PdCoO₂ near room temperature, whose Fermi surface is a single, slightly warped cylinder with a rounded hexagonal section. To obtain the model's bulk resistivity, use the k_z range 2π/c and the in-plane integral ∫ v_x² δ(E − E_F) d²k = πk_F v_F/ħ:

σ = [2e²τ/(2π)³](2π/c)(πk_F v_F/ħ) = e²k_F l/(hc).

Here h is Planck's constant and c is still the layer spacing. With k_F = 9.5 nm⁻¹, k_F l = 570 and ρ = 2.72 μΩ cm. At 12 nm the ideal cylinder keeps this value. The warped one has 2.72/(1 − 0.1535) = 3.21 μΩ cm, and a sphere given the same bulk resistivity and mean free path has 8.41 μΩ cm. One assumption that the real metal breaks is perfect flatness along k_z, and in this model, with fully diffuse surfaces, that moves the loss from zero to about 15%. The figure depends somewhat on the shape of the warping: at the same anisotropy of 423, adding to v_z a second harmonic sin 2u with 0.5 to 1.7 times the amplitude of the first gives about 13 to 14%. Grain boundaries and defects caused by substrate steps are not included.

Cooling lengthens τ. Since L increases with λ_z, the classical loss of the warped cylinder then grows. At 12 nm this classical treatment is already near its limit: the largest spacing between the quantized k_z levels is 6.0 meV, against a collision broadening ħ/τ of 8.2 meV. At 6 nm the spacing is 11.4 meV and exceeds the broadening, so the warped-cylinder loss in the first row of the table is only a classical extrapolation. Cooling has the same effect at 12 nm: once l exceeds about 83 nm, ħ/τ falls below the 6.0 meV spacing, and the growth of the loss beyond that point is likewise an extrapolation. The ideal cylinder has no such splitting, because its energy does not depend on k_z.

Two other losses survive even for an ideal upright cylinder. The first comes from side walls, which electrons reach with their in-plane velocity. For a circular section and current along a line of width w, the tilted-cylinder formula applies with l sinθ/d replaced by l/w. Diffuse walls 100 nm apart then remove 23.7%. With a hexagonal section the loss depends on the direction of the line: for the section used above it is 20.6% along x and 26.1% at 30° to x.

The second comes from damage within the outermost layers. If one layer at each surface stops conducting and the others are untouched, the lost share is 2c/d = 10% at 12 nm. Like the thick-film kinetic loss, it varies as 1/d, but it does not depend on l. A 1/d dependence alone therefore does not show that electrons are travelling to the surfaces. Further values are in the numerical output below.

Computed results

```
INPUTS (rough, layered-metal regime)
layer spacing c = 0.60 nm
k_F = 9.50 1/nm, v_F = 0.75 nm/fs
mean free path l = 60 nm
interlayer hopping t = 20 meV
thickness d = 12 nm = 20 layers
temperature = 300 K
DERIVED
tau = 80.0 fs, l/d = 5.00
effective mass = 1.466 m_e
E_F (parabolic) = 2.345 eV
bulk resistivity = 2.717 uOhm cm
warped: max v_z = 0.0365 nm/fs
warped: max v_z*tau = 2.917 nm
warped: rho_z/rho_x = 423
LOSS OF CONDUCTIVITY AT d, diffuse surfaces
upright cylinder (trajectories) = 0.000 %
sphere, same l = 67.70 %
sphere (trajectories) = 67.70 %
warped cylinder = 15.35 %
warped (trajectories) = 15.39 %
cylinder tilted 1 deg = 3.70 %
tilted 1 deg (Boltzmann grid) = 3.72 %
cylinder tilted 20 deg = 47.42 %
tilted 20 deg (trajectories) = 47.18 %
hexagonal, 20 deg (traject.) = 39.32 %
strip width at 1 deg = 688 nm
FILM RESISTIVITY AT d
upright cylinder = 2.717 uOhm cm
warped cylinder = 3.210 uOhm cm
sphere, same bulk value = 8.412 uOhm cm
IN-SCATTERING TEST (forward weight 0.8)
loss at 0, 1, 2 deg = 0.000, 5.56, 11.08 %
LOSS IN % : d/nm, tilted 1 deg, warped, sphere
   6    7.40   28.47   79.09
  12    3.70   15.35   67.70
  24    1.85    7.74   53.02
  60    0.74    3.10   31.61
OTHER NEGLECTED EFFECTS
two dead outer layers: loss = 10.0 %
side walls, 100 nm line: loss = 23.7 %
largest k_z level spacing = 5.98 meV
broadening hbar/tau = 8.23 meV
kT = 25.9 meV, kT/E_F = 1.10 %
```
